# Bader charges, atomic dipoles and the dipole moment of CO: test program

```python
# Result under test: for CO divided into atomic basins A,
#   mu = sum_A q_A z_A + sum_A M_A,
# q_A = Z_A - (electrons in A), M_A = -integral_A (z - z_A) rho.
# For Bader (zero-flux) basins q_C > 1, and both atomic dipoles M_A oppose
# the charge term, leaving a small molecular dipole.
# Also: Theta = sum_A (q_A z_A^2 + 2 z_A M_A + Theta_A), with
# Theta = sum of charge * (z^2 - (x^2+y^2)/2) about the bond midpoint.
# C is at z = -R/2, O at z = +R/2; mu > 0 means C(-)O(+). Atomic units.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
R = 2.13
NUCLEI = {"C": (6, -R / 2), "O": (8, R / 2)}
RMAX = 12.0
mol = gto.M(atom=[["C", (0, 0, -R / 2)], ["O", (0, 0, R / 2)]],
            unit="Bohr", basis="aug-cc-pvtz", verbose=0)
bohr = constants.physical_constants["Bohr radius"][0]
DEBYE = constants.e * bohr / (1e-21 / constants.c)


def rho_and_gradient(points, occ):
    """Density and gradient (3, n) from doubly occupied orbitals."""
    ao = mol.eval_gto("GTOval_sph_deriv1", np.ascontiguousarray(points))
    psi = ao @ occ
    return 2 * (psi[0]**2).sum(1), 4 * (psi[0] * psi[1:4]).sum(2)


def rho_and_laplacian(points, occ):
    rho, lap = [], []
    for start in range(0, len(points), 6000):
        block = np.ascontiguousarray(points[start:start + 6000])
        psi = mol.eval_gto("GTOval_sph_deriv2", block) @ occ
        second = psi[4] + psi[7] + psi[9]
        rho.append(2 * (psi[0]**2).sum(1))
        lap.append(4 * (psi[0] * second + (psi[1:4]**2).sum(0)).sum(1))
    return np.concatenate(rho), np.concatenate(lap)


def plane_gradient(xz, occ):
    """Gradient components (x, z) at points (x, 0, z)."""
    pts = np.column_stack([xz[:, 0], np.zeros(len(xz)), xz[:, 1]])
    grad = rho_and_gradient(pts, occ)[1]
    return grad[[0, 2]].T


def unit_gradient(xz, occ):
    g = plane_gradient(xz, occ)
    return g / np.linalg.norm(g, axis=1)[:, None]


def zero_flux_curve(occ):
    """Bond critical point and the surface curve (x, z) traced downhill."""
    z_bcp = brentq(lambda z: plane_gradient(np.array([[0.0, z]]), occ)[0, 1],
                   -R / 2 + 0.4, R / 2 - 0.5, xtol=1e-11)
    arc = np.arange(0.0, RMAX, 0.005)
    sol = solve_ivp(lambda s, y: -unit_gradient(y[None, :], occ)[0],
                    (0.0, RMAX), [0.005, z_bcp], method="LSODA",
                    t_eval=arc, rtol=1e-8, atol=1e-9)
    assert sol.success
    return z_bcp, np.vstack([[0.0, z_bcp], sol.y.T])


def integrate_basin(name, curve, occ):
    """Integrate over the side of the curve that holds the named nucleus."""
    charge, z_nuc = NUCLEI[name]
    u, w = np.polynomial.legendre.leggauss(120)
    cosines = np.concatenate([(u - 1) / 2, (u + 1) / 2])
    cos_weights = np.concatenate([w, w]) / 2
    t, wt = np.polynomial.legendre.leggauss(12)
    breaks = [0, 0.01, 0.05, 0.2, 0.6, 1.5, 3.5, 7, RMAX]
    x_c, z_c = curve[:, 0], curve[:, 1] - z_nuc
    dist = np.hypot(x_c, z_c)
    radii, cos_all, weights = [], [], []
    for c, wc in zip(cosines, cos_weights):
        side = x_c * c - z_c * np.sqrt(1 - c * c)
        k = np.nonzero(side[:-1] * side[1:] < 0)[0]
        f = side[k] / (side[k] - side[k + 1])
        cross = dist[k] + f * (dist[k + 1] - dist[k])
        cross = cross[cross < RMAX]
        edges = np.unique(np.concatenate([breaks, cross]))
        for a, b in zip(edges[:-1], edges[1:]):
            if np.count_nonzero(cross < (a + b) / 2) % 2 == 0:
                r = (a + b) / 2 + (b - a) / 2 * t
                radii.append(r)
                cos_all.append(np.full(len(t), c))
                weights.append(2 * np.pi * wc * wt * (b - a) / 2 * r**2)
    r, c, w = map(np.concatenate, (radii, cos_all, weights))
    x, dz = r * np.sqrt(1 - c * c), r * c
    pts = np.column_stack([x, np.zeros(len(x)), dz + z_nuc])
    rho, lap = rho_and_laplacian(pts, occ)
    n_el = w @ rho
    toward_other = dz * z_nuc < 0
    return {"N": n_el, "q": charge - n_el, "M": -(w @ (rho * dz)),
            "Theta": -(w @ (rho * (dz**2 - x**2 / 2))), "L": w @ lap,
            "front": (w * rho)[toward_other].sum(),
            "back": (w * rho)[~toward_other].sum()}


def direct_moments(dm):
    """Dipole and midpoint quadrupole from analytic basis integrals."""
    z_int = mol.intor("int1e_r")[2]
    rr = mol.intor("int1e_rr").reshape(3, 3, mol.nao, mol.nao)
    quad = rr[2, 2] - (rr[0, 0] + rr[1, 1]) / 2
    mu = sum(Z * z for Z, z in NUCLEI.values()) - np.sum(dm * z_int)
    theta = sum(Z * z * z for Z, z in NUCLEI.values()) - np.sum(dm * quad)
    return mu, theta


def check_surface_by_ascent(curve, occ):
    """Uphill paths from both sides must reach the assigned nuclei."""
    index = np.array([60, 120, 240, 400, 600])
    tangent = curve[index + 1] - curve[index - 1]
    tangent /= np.linalg.norm(tangent, axis=1)[:, None]
    normal = np.column_stack([-tangent[:, 1], tangent[:, 0]])
    p = np.vstack([curve[index] - 0.03 * normal,
                   curve[index] + 0.03 * normal])
    step = 0.02
    for _ in range(600):
        mid = p + step / 2 * unit_gradient(p, occ)
        p = p + step * unit_gradient(mid, occ)
    target = np.repeat([-R / 2, R / 2], len(index))
    assert np.all(np.hypot(p[:, 0], p[:, 1] - target) < 0.1)


def reconstruct(basins):
    charge_term = sum(basins[a]["q"] * NUCLEI[a][1] for a in NUCLEI)
    return charge_term, charge_term + sum(b["M"] for b in basins.values())


pbe0 = dft.RKS(mol)
pbe0.xc = "pbe0"
pbe0.conv_tol = 1e-9
pbe0.kernel()
hf = scf.RHF(mol)
hf.conv_tol = 1e-9
hf._eri = pbe0._eri
hf.kernel(dm0=np.asarray(pbe0.make_rdm1()))
assert pbe0.converged and hf.converged

print(f"bond length R = {R:.2f} bohr; basis functions = {mol.nao}")
print(f"1 au of dipole = {DEBYE:.4f} debye")
dipoles = {}
for label, mf in (("PBE0", pbe0), ("HF", hf)):
    occ = np.ascontiguousarray(mf.mo_coeff[:, mf.mo_occ > 0])
    # The half-plane integration requires an axially symmetric density.
    ring = np.array([[1, 0, 0.2], [np.sqrt(0.5), np.sqrt(0.5), 0.2]])
    ring_rho = rho_and_gradient(ring, occ)[0]
    assert abs(ring_rho[0] / ring_rho[1] - 1) < 1e-4
    z_bcp, curve = zero_flux_curve(occ)
    check_surface_by_ascent(curve, occ)
    basins = {a: integrate_basin(a, curve, occ) for a in NUCLEI}
    C, O = basins["C"], basins["O"]
    mu, theta = direct_moments(np.asarray(mf.make_rdm1()))
    dipoles[label] = mu
    charge_term, mu_sum = reconstruct(basins)
    theta_sum = sum(b["q"] * NUCLEI[a][1]**2 + 2 * NUCLEI[a][1] * b["M"]
                    + b["Theta"] for a, b in basins.items())
    print(f"--- {label}, Bader basins ---")
    print(f"energy = {mf.e_tot:.6f} hartree")
    print(f"critical point: {z_bcp + R/2:.4f} bohr from C, "
          f"{R/2 - z_bcp:.4f} bohr from O")
    for a, b in basins.items():
        print(f"{a}: electrons = {b['N']:.4f}, charge q = {b['q']:+.4f} e")
        print(f"{a}: atomic dipole M = {b['M']:+.4f} au, "
              f"Theta_A = {b['Theta']:+.4f} au")
        print(f"{a}: electrons facing other atom = {b['front']:.3f}, "
              f"behind = {b['back']:.3f}")
        print(f"{a}: integral of Laplacian = {b['L']:+.1e} au")
    print(f"charge term = {charge_term:+.4f} au "
          f"= {charge_term*DEBYE:+.3f} debye")
    print(f"M_C + M_O = {C['M'] + O['M']:+.4f} au")
    print(f"dipole from basins = {mu_sum:+.4f} au")
    print(f"dipole direct = {mu:+.4f} au = {mu*DEBYE:+.3f} debye")
    print(f"|charge term / dipole| = {abs(charge_term/mu):.1f}")
    print(f"C charge fitted to dipole = {-mu/R:+.4f} e")
    print(f"quadrupole: basins = {theta_sum:+.4f} au, "
          f"direct = {theta:+.4f} au")
    assert abs(C["N"] + O["N"] - 14) < 1e-3
    assert abs(mu_sum - mu) < 1e-3
    assert abs(theta_sum - theta) < 5e-3
    assert max(abs(C["L"]), abs(O["L"])) < 3e-3
    assert C["q"] > 1 and C["M"] > 0 and O["M"] > 0
    assert abs(charge_term) > 10 * abs(mu)
    assert C["back"] > C["front"]
    # Neutral nuclear charges give zero quadrupole about the midpoint.
    assert abs(theta) > 0.5
    if label == "PBE0":
        x_line = np.linspace(0, 2 * RMAX, 4001)
        plane = np.column_stack([x_line, np.zeros_like(x_line)])
        cut = {a: integrate_basin(a, plane, occ) for a in NUCLEI}
        cut_charge, cut_mu = reconstruct(cut)
        assert abs(cut_mu - mu) < 1e-3
        assert abs(cut["C"]["q"] - C["q"]) > 0.05

assert dipoles["PBE0"] > 0 > dipoles["HF"]
print("--- PBE0 density cut by the midpoint plane ---")
print(f"q_C = {cut['C']['q']:+.4f} e, q_O = {cut['O']['q']:+.4f} e")
print(f"M_C = {cut['C']['M']:+.4f} au, M_O = {cut['O']['M']:+.4f} au")
print(f"charge term = {cut_charge:+.4f} au, dipole = {cut_mu:+.4f} au")
print(f"C side: integral of Laplacian = {cut['C']['L']:+.4f} au")
print("success")
```

It prints:

```
bond length R = 2.13 bohr; basis functions = 92
1 au of dipole = 2.5417 debye
--- PBE0, Bader basins ---
energy = -113.227034 hartree
critical point: 0.7216 bohr from C, 1.4084 bohr from O
C: electrons = 4.7955, charge q = +1.2045 e
C: atomic dipole M = +1.6628 au, Theta_A = +0.0291 au
C: electrons facing other atom = 1.706, behind = 3.089
C: integral of Laplacian = +3.3e-06 au
O: electrons = 9.2045, charge q = -1.2045 e
O: atomic dipole M = +0.9439 au, Theta_A = +0.0118 au
O: electrons facing other atom = 5.077, behind = 4.127
O: integral of Laplacian = +8.0e-06 au
charge term = -2.5655 au = -6.521 debye
M_C + M_O = +2.6067 au
dipole from basins = +0.0412 au
dipole direct = +0.0412 au = +0.105 debye
|charge term / dipole| = 62.3
C charge fitted to dipole = -0.0193 e
quadrupole: basins = -1.4903 au, direct = -1.4903 au
--- HF, Bader basins ---
energy = -112.781573 hartree
critical point: 0.7110 bohr from C, 1.4190 bohr from O
C: electrons = 4.6225, charge q = +1.3775 e
C: atomic dipole M = +1.7192 au, Theta_A = -0.2225 au
C: electrons facing other atom = 1.566, behind = 3.056
C: integral of Laplacian = +2.0e-06 au
O: electrons = 9.3775, charge q = -1.3775 e
O: atomic dipole M = +1.1120 au, Theta_A = -0.0636 au
O: electrons facing other atom = 5.218, behind = 4.159
O: integral of Laplacian = +6.1e-06 au
charge term = -2.9341 au = -7.458 debye
M_C + M_O = +2.8312 au
dipole from basins = -0.1029 au
dipole direct = -0.1029 au = -0.262 debye
|charge term / dipole| = 28.5
C charge fitted to dipole = +0.0483 e
quadrupole: basins = -1.5793 au, direct = -1.5793 au
--- PBE0 density cut by the midpoint plane ---
q_C = +0.1928 e, q_O = -0.1928 e
M_C = +0.8661 au, M_O = -0.4143 au
charge term = -0.4106 au, dipole = +0.0412 au
C side: integral of Laplacian = +1.2173 au
success
```
